# Gas-phase competition between two absorbing discs in an inert mask: a numerical check

```python
"""Two perfectly absorbing discs in an inert plane mask under a still gas.

Result under test: uptake of each disc J = J0 / (1 + 2R/(pi d)) for R << d,
with J0 = 4 D R c the uptake of a solitary disc.
R: disc radius, d: centre distance, D: gas diffusivity, c: far concentration,
k: surface rate constant, delta: thickness of the diffusion layer, eps = R/d.
Numerical solvers use units R = D = c = 1, so that J0 = 4.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import ellipkm1, ellipe, k0

pi = np.pi


# ---------- direct integration of the solitary-disc potentials ----------
def ring_kernels(r, s):
    """Azimuthal integrals of 1/distance and cos(angle)/distance."""
    m1 = ((r - s) / (r + s)) ** 2
    plain = 4 * ellipkm1(m1) / (r + s)
    root = 4 * (r + s) * ellipe(1 - m1)
    return plain, ((r * r + s * s) * plain - root) / (2 * r * s)


def inside_potential(r, linear):
    def integrand(theta):
        s = np.sin(theta)
        plain, cosine = ring_kernels(r, s)
        return s * s * cosine if linear else s * plain
    split = np.arcsin(r)
    return (quad(integrand, 0, split, limit=200)[0]
            + quad(integrand, split, pi / 2, limit=200)[0])


for r in (0.3, 0.8):
    assert abs(inside_potential(r, False) / pi**2 - 1) < 1e-6
    assert abs(inside_potential(r, True) / (pi**2 * r / 2) - 1) < 1e-6

for rho in (1.5, 4.0):
    # density (2/pi)/sqrt(1-s^2), kernel 1/(2 pi distance), s = sin(theta)
    deficit = dblquad(
        lambda phi, th: np.sin(th) / pi**2 / np.sqrt(
            rho**2 + np.sin(th)**2 - 2 * rho * np.sin(th) * np.cos(phi)),
        0, pi / 2, 0, 2 * pi)[0]
    assert abs(deficit - 2 / pi * np.arcsin(1 / rho)) < 1e-7


# ---------- accurate pair solution by collocation ----------
def solve_pair(eps, degree=8):
    """Density f(x,y)/sqrt(1-r^2), x pointing towards the other disc."""
    d = 1 / eps
    powers = [(i, j) for i in range(degree + 1)
              for j in range(0, degree + 1 - i, 2)]

    def basis(x, y):
        return np.stack([x**i * y**j for i, j in powers], axis=-1)

    def disc_nodes(n_u, n_phi, span):
        u, w = np.polynomial.legendre.leggauss(n_u)
        u, w = (u + 1) / 2, w / 2
        phi = (np.arange(n_phi) + 0.5) * span / n_phi
        radius = np.sqrt(1 - u**2)[:, None]
        weight = np.repeat(w * span / n_phi, n_phi)
        return ((radius * np.cos(phi)).ravel(),
                (radius * np.sin(phi)).ravel(), weight)

    sx, sy, sw = disc_nodes(24, 48, 2 * pi)
    tx, ty, _ = disc_nodes(8, 10, pi)
    n = 24
    phi = ((np.arange(n) + 0.5) * pi / n)[None, :, None]
    t = (-pi / 2 + (np.arange(n) + 0.5) * pi / n)[None, None, :]
    x, y = tx[:, None, None], ty[:, None, None]
    along = x * np.cos(phi) + y * np.sin(phi)
    half_chord = np.sqrt(1 - x**2 - y**2 + along**2)
    shift = -along + half_chord * np.sin(t)
    own = basis(x + shift * np.cos(phi), y + shift * np.sin(phi))
    own = own.sum(axis=(1, 2)) * (pi / n)**2
    distance = np.hypot(d - tx[:, None] - sx, ty[:, None] - sy)
    source = basis(sx, sy)
    mutual = (sw / distance) @ source
    coeff = np.linalg.lstsq((own + mutual) / (2 * pi),
                            np.ones(len(tx)), rcond=None)[0]
    strength = sw * (source @ coeff)
    uptake = strength.sum()
    centroid_away = -(strength * sx).sum() / uptake
    rho = np.hypot(d - sx, sy)
    neighbour_term = 2 / pi * (strength * np.arcsin(1 / rho)).sum()
    return uptake, centroid_away, neighbour_term


def law(eps):
    return 1 + 2 * eps / pi


def refined(eps):
    return 1 + 2 / pi * (eps + eps**3 / 3) - 8 * eps**4 / (3 * pi**2)


table = []
for spacing in (3, 5, 10, 20):
    e = 1 / spacing
    J, centroid, neighbour = solve_pair(e)
    ratio = 4 / J
    assert abs(J + neighbour - 4) < 1e-5
    assert 1 + 2 / pi * np.arcsin(1 / (spacing + 1)) < ratio
    assert ratio < 1 + 2 / pi * np.arcsin(1 / (spacing - 1))
    assert abs(ratio - law(e)) < 0.5 * e**3
    table.append((spacing, law(e), refined(e), ratio))
J_far, centroid_far, _ = solve_pair(0.05)
assert abs(centroid_far / (4 * 0.05**2 / (3 * pi)) - 1) < 0.01
rest = [4 / solve_pair(e)[0] - refined(e) for e in (0.05, 0.025)]
order = np.log2(abs(rest[0] / rest[1]))
assert abs(order - 5) < 0.3


# ---------- independent square-panel solution, also for finite k ----------
N = 22
grid = np.arange(-N, N)
gx, gy = np.meshgrid(grid, grid, indexing="ij")
keep = (gx + 0.5)**2 + (gy + 0.5)**2 < N**2
ix, iy = gx[keep], gy[keep]
h = np.sqrt(pi / len(ix))          # total panel area equals the disc area
px, py = (ix + 0.5) * h, (iy + 0.5) * h


def corner(x, y):
    return x * np.arcsinh(y / abs(x)) + y * np.arcsinh(x / abs(y))


ox, oy = np.meshgrid(np.arange(2 * N), np.arange(2 * N), indexing="ij")
cell = (corner(ox + .5, oy + .5) - corner(ox - .5, oy + .5)
        - corner(ox + .5, oy - .5) + corner(ox - .5, oy - .5))
own_panels = h * cell[abs(ix[:, None] - ix), abs(iy[:, None] - iy)] / (2 * pi)


def panel_uptake(length_ratio, d=None):
    """length_ratio = D/(k R); d = None means a solitary disc."""
    matrix = own_panels + length_ratio * np.eye(len(ix))
    if d is not None:
        matrix = matrix + h * h / (2 * pi * np.hypot(
            d - px[:, None] - px, py[:, None] - py))
    return h * h * np.linalg.solve(matrix, np.ones(len(ix))).sum()


# ---------- example: rough typical values for InP selective-area growth ----
T, pressure_torr, p_in_torr = 900.0, 760.0, 1e-3
D = 2e-4                           # m^2/s
R, d, delta = 200e-6, 1000e-6, 10e-3
D_over_k = 20e-6                   # m
lattice = 0.587e-9                 # m, cubic cell with four In atoms
molar_mass = 0.160                 # kg/mol, indium precursor
gas_speed, T_drop = 0.1, 500.0     # m/s at height delta; K across delta
D_exponent = 1.75                  # D proportional to T**D_exponent
eps = R / d

J_pair, centroid, _ = solve_pair(eps)
exact_factor = 4 / J_pair
panel_single = panel_uptake(0.0)
panel_factor = panel_single / panel_uptake(0.0, 1 / eps)
# staircase rim and constant panels limit this solver to the per cent level
assert abs(panel_single / 4 - 1) < 0.02
assert abs((panel_factor - 1) / (exact_factor - 1) - 1) < 0.025

slow_single = panel_uptake(D_over_k / R)
slow_factor = slow_single / panel_uptake(D_over_k / R, 1 / eps)
slow_formula = 1 + slow_single * eps / (2 * pi)
# the far-field formula omits terms of relative size eps^2
assert abs((slow_factor - 1) / (slow_formula - 1) - 1) < 0.03


def layer_kernel(rho, thickness):
    n = np.arange(1, 20001)
    terms = (-1.0)**n / np.sqrt(rho**2 + (2 * n * thickness)**2)
    terms[-1] /= 2
    return 1 / rho + 2 * terms.sum()


for rho in (0.1, 0.5, 3.0):
    modes = 2 * k0((np.arange(400) + 0.5) * pi * rho).sum()
    assert abs(layer_kernel(rho, 1.0) - modes) < 1e-6
assert 3 * layer_kernel(3.0, 1.0) < 0.1
layer_ratio = d * layer_kernel(d, delta)
layer_self = 1 - 2 * R * np.log(2) / (pi * delta)
layer_factor = 1 + 2 * eps / pi * layer_ratio / layer_self

c = p_in_torr * const.torr / (const.k * T)
J0 = 4 * D * R * c
to_um_h = lattice**3 / 4 * 1e6 * 3600
rate0 = J0 / (pi * R**2) * to_um_h
centre_rate = 2 * D * c / (pi * R) * to_um_h
speed = np.sqrt(8 * const.R * T / (pi * molar_mass))
free_path = 3 * D / speed
flow_length = np.sqrt(D * delta / gas_speed)
T_change = T_drop * d / delta

print("INPUTS (rough typical values)")
print(f"temperature {T:.0f} K, total pressure {pressure_torr:.0f} Torr")
print(f"precursor partial pressure {p_in_torr:.4f} Torr")
print(f"diffusivity D {D*1e4:.2f} cm2/s")
print(f"disc radius R {R*1e6:.0f} um, centre distance d {d*1e6:.0f} um")
print(f"InP lattice constant {lattice*1e9:.3f} nm")
print(f"layer thickness {delta*1e3:.1f} mm, D/k {D_over_k*1e6:.0f} um")
print(f"gas speed at layer top {gas_speed:.2f} m/s")
print(f"temperature drop across layer {T_drop:.0f} K")
print(f"exponent of D in temperature {D_exponent:.2f}")
print(f"precursor molar mass {molar_mass*1e3:.0f} g/mol")
print("FACTOR J0/J: d/R, simple law, refined law, numerical")
for row in table:
    print(f"{row[0]:3d}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.5f}")
print(f"order of remainder of refined law {order:.3f}")
print("EXAMPLE")
print(f"far concentration c {c:.4e} 1/m3")
print(f"solitary uptake J0 {J0:.4e} atoms/s")
print(f"2R/(pi d) {2*eps/pi:.5f}")
print(f"factor, simple law {law(eps):.5f}")
print(f"factor, numerical {exact_factor:.5f}")
print(f"factor, square panels {panel_factor:.5f}")
print(f"panel J0 over 4DRc {panel_single/4:.5f}")
print(f"loss per disc, simple law {100*(1-1/law(eps)):.2f} %")
print(f"loss per disc, numerical {100*(1-1/exact_factor):.2f} %")
print(f"mean growth rate, solitary {rate0:.4f} um/h")
print(f"mean growth rate, pair, simple law {rate0/law(eps):.4f} um/h")
print(f"mean growth rate, pair, numerical {rate0/exact_factor:.4f} um/h")
print(f"growth rate at centre, solitary {centre_rate:.4f} um/h")
print(f"flux centroid shift, numerical {centroid*R*1e6:.3f} um")
print(f"flux centroid shift, formula {4*R**3/(3*pi*d**2)*1e6:.3f} um")
print("NEGLECTED EFFECTS")
print(f"finite k: solitary uptake over perfect sink {slow_single/4:.4f}")
print(f"finite k: pair factor, numerical {slow_factor:.4f}")
print(f"finite k: pair factor, formula {slow_formula:.4f}")
print(f"finite layer: interaction kernel times d {layer_ratio:.4f}")
print(f"finite layer: solitary uptake gain {100*(1/layer_self-1):.2f} %")
print(f"finite layer: pair factor {layer_factor:.4f}")
print(f"flow length sqrt(D/shear) {flow_length*1e3:.2f} mm")
print(f"flow: d over flow length {d/flow_length:.3f}")
print(f"temperature change over height d {T_change:.0f} K")
print(f"D change over height d {100*D_exponent*T_change/T:.1f} %")
print(f"path to loss of direction, estimate {free_path*1e6:.2f} um")
print(f"path to loss of direction over R {free_path/R:.4f}")
print(f"time to about half the steady interaction, d^2/D {d*d/D*1e3:.2f} ms")
print(f"mean film height after 1 h over R {rate0*1e-6/R:.4f}")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical values)
temperature 900 K, total pressure 760 Torr
precursor partial pressure 0.0010 Torr
diffusivity D 2.00 cm2/s
disc radius R 200 um, centre distance d 1000 um
InP lattice constant 0.587 nm
layer thickness 10.0 mm, D/k 20 um
gas speed at layer top 0.10 m/s
temperature drop across layer 500 K
exponent of D in temperature 1.75
precursor molar mass 160 g/mol
FACTOR J0/J: d/R, simple law, refined law, numerical
  3  1.21221  1.21673  1.21711
  5  1.12732  1.12859  1.12864
 10  1.06366  1.06385  1.06385
 20  1.03183  1.03186  1.03186
order of remainder of refined law 4.914
EXAMPLE
far concentration c 1.0729e+19 1/m3
solitary uptake J0 1.7167e+12 atoms/s
2R/(pi d) 0.12732
factor, simple law 1.12732
factor, numerical 1.12864
factor, square panels 1.12795
panel J0 over 4DRc 0.99473
loss per disc, simple law 11.29 %
loss per disc, numerical 11.40 %
mean growth rate, solitary 2.4868 um/h
mean growth rate, pair, simple law 2.2059 um/h
mean growth rate, pair, numerical 2.2034 um/h
growth rate at centre, solitary 1.2434 um/h
flux centroid shift, numerical 3.486 um
flux centroid shift, formula 3.395 um
NEGLECTED EFFECTS
finite k: solitary uptake over perfect sink 0.8584
finite k: pair factor, numerical 1.1104
finite k: pair factor, formula 1.1093
finite layer: interaction kernel times d 0.9308
finite layer: solitary uptake gain 0.89 %
finite layer: pair factor 1.1196
flow length sqrt(D/shear) 4.47 mm
flow: d over flow length 0.224
temperature change over height d 50 K
D change over height d 9.7 %
path to loss of direction, estimate 1.74 um
path to loss of direction over R 0.0087
time to about half the steady interaction, d^2/D 5.00 ms
mean film height after 1 h over R 0.0124
done: every assertion held
```
